# Singlet-triplet splitting of the two-site Hubbard model for a moire bond: a program that tests the result

```python
"""Two-site Hubbard model with two particles: singlet-triplet splitting.
Result under test: J = E_triplet - E_singlet = (sqrt(U^2 + 16 t^2) - U)/2,
which tends to 4 t^2/U for U >> t.
t: hopping, U: on-site repulsion, V: neighbour repulsion, K: direct exchange,
A: Coulomb-assisted hopping, Delta: site energy difference.
Energies in meV, lengths in nm, temperatures in K.
The levels come from diagonalization in Fock space with fermion signs."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import gamma, i0e, j0


def annihilators(n_sites):
    """Matrices c[site][spin] with fermion signs (Jordan-Wigner strings)."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign, one = np.diag([1.0, -1.0]), np.eye(2)
    modes = []
    for m in range(2 * n_sites):
        op = np.eye(1)
        for k in range(2 * n_sites):
            op = np.kron(op, sign if k < m else lower if k == m else one)
        modes.append(op)
    return [[modes[2 * i], modes[2 * i + 1]] for i in range(n_sites)]


def sector(operator, c, particles):
    """Block of an operator at fixed particle number."""
    number = sum(a.T @ a for site in c for a in site)
    keep = np.flatnonzero(np.isclose(np.diag(number), particles))
    return operator[np.ix_(keep, keep)]


def one_body(h_up, h_down, c):
    total = 0
    for spin, h in enumerate((h_up, h_down)):
        for i in range(len(c)):
            for j in range(len(c)):
                total = total + h[i][j] * c[i][spin].T @ c[j][spin]
    return total


def double_occupancy(c):
    return sum(s[0].T @ s[0] @ s[1].T @ s[1] for s in c)


def total_spin_squared(c):
    raising = sum(s[0].T @ s[1] for s in c)
    sz = sum(s[0].T @ s[0] - s[1].T @ s[1] for s in c) / 2
    return raising.T @ raising + sz @ sz + sz


def splitting_formula(t, U):
    return (np.sqrt(U**2 + 16 * t**2) - U) / 2


pair = annihilators(2)


def pair_hamiltonian(t, U, Delta=0.0, phase=0.0):
    hop = -t * np.exp(1j * phase) if phase else -t
    h = np.array([[Delta / 2, hop], [np.conj(hop), -Delta / 2]])
    full = one_body(h, h.conj(), pair) + U * double_occupancy(pair)
    return sector(full, pair, 2)


# ---- levels, spins and double occupancy against the closed forms
spin2 = sector(total_spin_squared(pair), pair, 2)
docc = sector(double_occupancy(pair), pair, 2)
for t, U in [(1.0, 0.7), (1.0, 4.0), (-0.6, 5.0), (2.0, 100.0)]:
    E, vec = np.linalg.eigh(pair_hamiltonian(t, U))
    J = splitting_formula(t, U)
    assert np.allclose(E, [-J, 0, 0, 0, U, U + J], atol=1e-10)
    assert np.allclose(spin2 @ vec[:, 0], 0, atol=1e-9)
    assert np.allclose(spin2 @ vec[:, 1:4], 2 * vec[:, 1:4], atol=1e-9)
    d = vec[:, 0] @ docc @ vec[:, 0]
    assert abs(d - (1 - U / np.sqrt(U**2 + 16 * t**2)) / 2) < 1e-10
    J_diag = E[1] - E[0]
    assert abs(J_diag * (J_diag + U) - 4 * t**2) < 1e-9
    assert J_diag < 4 * t**2 / U
    assert abs((4 * t**2 / U) / J_diag - 1 - J_diag / U) < 1e-9
    twisted = np.linalg.eigvalsh(pair_hamiltonian(t, U, phase=0.8))
    assert np.allclose(twisted, E, atol=1e-10)
assert abs(np.linalg.eigvalsh(pair_hamiltonian(1.0, 0.0))[0] + 2) < 1e-10

# ---- series coefficients read off from diagonalized levels at large U/t
J40 = -np.linalg.eigvalsh(pair_hamiltonian(1.0, 40.0))[0]
coef4 = (J40 - 4 / 40) * 40**3
coef6 = (J40 - 4 / 40 + 16 / 40**3) * 40**5
assert abs(coef4 + 16) < 0.1       # next term changes it by 128/40^2
assert abs(coef6 - 128) < 2.0      # next term changes it by 1280/40^2

print("U/t, J/t from diagonalization, 4t/U, excess of 4t/U in %")
for ratio in (1, 2, 5, 10, 20, 50):
    J = -np.linalg.eigvalsh(pair_hamiltonian(1.0, float(ratio)))[0]
    print(f"{ratio:4d} {J:9.5f} {4/ratio:9.5f} {100*(4/ratio/J-1):9.3f}")
print(f"fitted t^4/U^3 coefficient at U/t=40: {coef4:.3f}")
print(f"fitted t^6/U^5 coefficient at U/t=40: {coef6:.2f}")

# ---- worked example: rough values for holes in a WSe2/WS2 moire bilayer
t, U = 2.0, 100.0
period, radius, mass = 8.0, 2.0, 0.45
temperature, Delta = 1.5, 10.0
kB = const.k / const.e * 1e3
E, vec = np.linalg.eigh(pair_hamiltonian(t, U))
J = E[1] - E[0]
d = vec[:, 0] @ docc @ vec[:, 0]
weights = np.exp(-(E - E[0]) / (kB * temperature))
p_singlet = weights[0] / weights.sum()
assert abs(p_singlet - 1 / (1 + 3 * np.exp(-J / (kB * temperature)))) < 1e-9
print(f"input t = {t} meV, U = {U} meV, U/t = {U/t:.0f}")
print(f"input period = {period} nm, orbital radius = {radius} nm")
print(f"input hole mass = {mass} electron masses")
print(f"square root sqrt(U^2+16t^2) = {np.sqrt(U**2+16*t**2):.5f} meV")
print(f"J exact = {J:.5f} meV = {J/kB:.3f} K")
print(f"4t^2/U = {4*t**2/U:.5f} meV")
print(f"excess of 4t^2/U over J = {100*(4*t**2/U/J-1):.3f} %")
print(f"double occupancy in singlet = {d:.6f}")
print(f"4t^2/U^2 = {4*t**2/U**2:.6f}")
print(f"singlet population at {temperature} K = {p_singlet:.3f}")

# ---- neglected Coulomb terms from Gaussian orbitals of the given radius,
# orbital = exp(-r^2/(2 radius^2)) / (sqrt(pi) radius)


def repulsion(distance):
    """Two Gaussian charge clouds; strength set so that the value at 0 is U."""
    return U * i0e(distance**2 / (4 * radius**2))


coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e12   # meV nm
screening = coulomb * np.sqrt(np.pi / 2) / (radius * U)
for distance in (0.0, period / 2, period):
    fourier = quad(lambda q: j0(q * distance) * np.exp(-(q * radius)**2 / 2),
                   0, 12 / radius, limit=200)[0] * coulomb / screening
    assert abs(fourier - repulsion(distance)) < 1e-6 * U

overlap = np.exp(-period**2 / (4 * radius**2))
overlap_quad = quad(lambda x: np.exp(-(x**2 + (x - period)**2)
                                     / (2 * radius**2)), -20, 28)[0]
assert abs(overlap_quad / (np.sqrt(np.pi) * radius) - overlap) < 1e-8
S = np.array([[1, overlap], [overlap, 1]])
place = np.array([0.0, period])
raw = np.zeros((2, 2, 2, 2))
for i, j, k, l in np.ndindex(2, 2, 2, 2):
    gap = abs(place[i] + place[j] - place[k] - place[l]) / 2
    raw[i, j, k, l] = S[i, j] * S[k, l] * repulsion(gap)
s_val, s_vec = np.linalg.eigh(S)
X = s_vec @ np.diag(s_val**-0.5) @ s_vec.T
eri = np.einsum('abcd,ai,bj,ck,dl->ijkl', raw, X, X, X, X)
U_o, V, K, A = eri[0, 0, 0, 0], eri[0, 0, 1, 1], eri[0, 1, 0, 1], eri[0, 0, 0, 1]

hop = np.array([[0, -t], [-t, 0]])
H_ext = one_body(hop, hop, pair)
for i, j, k, l in np.ndindex(2, 2, 2, 2):
    for s in (0, 1):
        for r in (0, 1):
            H_ext = H_ext + 0.5 * eri[i, j, k, l] * (
                pair[i][s].T @ pair[k][r].T @ pair[l][r] @ pair[j][s])
E_ext = np.linalg.eigvalsh(sector(H_ext, pair, 2))
J_ext = E_ext[1] - E_ext[0]
assert E_ext[3] - E_ext[1] < 1e-9
assert abs(J_ext - (splitting_formula(t - A, U_o - V) - 2 * K)) < 1e-9
print(f"implied effective dielectric constant = {screening:.2f}")
print(f"overlap of the raw Gaussians = {overlap:.5f}")
print(f"U of orthogonalized orbitals = {U_o:.3f} meV")
print(f"neighbour repulsion V = {V:.2f} meV")
print(f"direct exchange K = {K:.5f} meV")
print(f"assisted hopping A = {A:.4f} meV, t - A = {t-A:.4f} meV")
print(f"J with V only = {splitting_formula(t, U_o-V):.4f} meV")
print(f"J with V and A = {splitting_formula(t-A, U_o-V):.4f} meV")
print(f"J with V, A and K = {J_ext:.4f} meV = {J_ext/kB:.2f} K")

# ---- two holes in one harmonic well, free to use higher orbitals.
# Relative motion, zero angular momentum, distance y in units of radius:
# -laplacian + y^2/4 + beta/y, energy in units of the level spacing.


def relative_ground(beta, size):
    def moment(p):
        return 2**(p / 2) * gamma(p / 2 + 1)
    H, O = np.zeros((size, size)), np.zeros((size, size))
    for j in range(size):
        for k in range(size):
            p = j + k
            O[j, k] = moment(p)
            H[j, k] = (-p / 2 * moment(p) + moment(p + 2) / 2
                       + beta * moment(p - 1))
            if j * k:
                H[j, k] += j * k * moment(p - 2)
    norm = np.sqrt(np.diag(O))
    scale = np.outer(norm, norm)
    return eigh(H / scale, O / scale, eigvals_only=True)[0]


# at beta = 1 the function (1 + y) exp(-y^2/4) solves the equation, energy 2
assert abs(relative_ground(1.0, 7) - 2) < 1e-6
spacing = const.hbar**2 / (mass * const.m_e) / const.e * 1e21 / radius**2
beta = coulomb / screening / radius / spacing
assert abs((relative_ground(beta, 1) - 1) * spacing - U) < 1e-6 * U
U_relaxed = (relative_ground(beta, 8) - 1) * spacing
assert abs(U_relaxed - (relative_ground(beta, 6) - 1) * spacing) < 1e-2
assert U_relaxed < U
print(f"harmonic level spacing = {spacing:.1f} meV")
print(f"U with higher orbitals = {U_relaxed:.1f} meV")
print(f"J with that U = {splitting_formula(t, U_relaxed):.4f} meV")
J_both = splitting_formula(t, U_relaxed - V)
print(f"J with that U and V = {J_both:.4f} meV = {J_both/kB:.2f} K")

# ---- unequal site energies
J_tilt = -np.linalg.eigvalsh(pair_hamiltonian(t, U, Delta=Delta))[0]
assert abs(J_tilt / (4 * t**2 * U / (U**2 - Delta**2)) - 1) < 0.005
print(f"J with site difference {Delta} meV = {J_tilt:.5f} meV")

# ---- third site: triangle with three particles; for spins coupled by J the
# spin-3/2 level lies 3J/2 above the two spin-1/2 doublets
tri = annihilators(3)
h3 = -t * (np.ones((3, 3)) - np.eye(3))
H3 = sector(one_body(h3, h3, tri) + U * double_occupancy(tri), tri, 3)
S3 = sector(total_spin_squared(tri), tri, 3)
E3, v3 = np.linalg.eigh(H3)
assert np.allclose(S3 @ v3[:, :4], 0.75 * v3[:, :4], atol=1e-7)
assert np.allclose(S3 @ v3[:, 4:8], 3.75 * v3[:, 4:8], atol=1e-7)
assert E3[3] - E3[0] < 1e-9 and abs(E3[4]) < 1e-9
J_tri = (E3[4] - E3[0]) * 2 / 3
assert abs(J_tri / J - 1) < 0.05
print(f"effective J on a triangle = {J_tri:.5f} meV")
print(f"change from the third site = {100*(J_tri/J-1):.3f} %")
print("tests ok")
```

It prints:

```
U/t, J/t from diagonalization, 4t/U, excess of 4t/U in %
   1   1.56155   4.00000   156.155
   2   1.23607   2.00000    61.803
   5   0.70156   0.80000    14.031
  10   0.38516   0.40000     3.852
  20   0.19804   0.20000     0.990
  50   0.07987   0.08000     0.160
fitted t^4/U^3 coefficient at U/t=40: -15.920
fitted t^6/U^5 coefficient at U/t=40: 127.21
input t = 2.0 meV, U = 100.0 meV, U/t = 50
input period = 8.0 nm, orbital radius = 2.0 nm
input hole mass = 0.45 electron masses
square root sqrt(U^2+16t^2) = 100.31949 meV
J exact = 0.15974 meV = 1.854 K
4t^2/U = 0.16000 meV
excess of 4t^2/U over J = 0.160 %
double occupancy in singlet = 0.001592
4t^2/U^2 = 0.001600
singlet population at 1.5 K = 0.534
implied effective dielectric constant = 9.02
overlap of the raw Gaussians = 0.01832
U of orthogonalized orbitals = 100.023 meV
neighbour repulsion V = 20.70 meV
direct exchange K = 0.02256 meV
assisted hopping A = -0.2528 meV, t - A = 2.2528 meV
J with V only = 0.2012 meV
J with V and A = 0.2551 meV
J with V, A and K = 0.2100 meV = 2.44 K
harmonic level spacing = 42.3 meV
U with higher orbitals = 69.7 meV
J with that U = 0.2290 meV
J with that U and V = 0.3247 meV = 3.77 K
J with site difference 10.0 meV = 0.16135 meV
effective J on a triangle = 0.15981 meV
change from the third site = 0.040 %
tests ok
```
